# Why helium 1s² to 2s2p has a finite dipole amplitude

**Q:** The electric dipole operator is a sum of one-electron operators, so it can change one orbital and no more. In helium, $1s^2\to2s2p$ changes two. I conclude that a single photon cannot drive this transition in the dipole approximation.

**A:** Which states does your premise refer to? Try proving it, and note what you use.

**Q:** Take two determinants built from the same orthonormal spin orbitals, and let them differ in two of these. In each term of $D=\sum_i z_i$, the operator acts on one electron. The integrals over all the other electrons are plain overlaps. At least one of those overlaps must pair an orbital with a different orbital, so it is zero. Every term vanishes.

**A:** The proof is correct, and it used two conditions: each state is built from determinants of the kind named by its label, and both states share one orthonormal orbital set. Eigenstates of helium need not satisfy either. Symmetry does not forbid the transition: $^1S$ to $^1P$ changes the parity, keeps the spin, and takes $L=0$ to $L=1$.

**Q:** Suppose I keep single configurations but let each state have its own orbitals. What changes?

**A:** Use atomic units, real orbitals, a fixed nucleus, no relativistic terms, and the $M=0$ component of the $P$ state. Both states are spin singlets, so the spin factors give 1 and the spatial functions are symmetric. Let the initial one be $\phi(1)\phi(2)$ and the final one $[a(1)b(2)+b(1)a(2)]/\sqrt2$, with $a$ and $b$ orthonormal. Then $z_1$ gives

$$\frac{1}{\sqrt2}\left[\langle\phi|z|a\rangle\langle\phi|b\rangle+\langle\phi|z|b\rangle\langle\phi|a\rangle\right],$$

and $z_2$ gives the same by exchange symmetry. The sum is

$$\langle\phi^2|D|ab\rangle=\sqrt2\left[\langle\phi|a\rangle\langle\phi|z|b\rangle+\langle\phi|b\rangle\langle\phi|z|a\rangle\right].$$

For $a=s'$, an $s$ orbital, and $b=2p$, the second term is zero by parity. What remains is $\sqrt2\,\langle\phi|s'\rangle\langle\phi|z|2p\rangle$. With a common orthonormal set the overlap is zero and your rule returns. With relaxed orbitals the photon still acts on one electron; the other enters through an overlap between orbitals belonging to two different states.

**Q:** Then orbital relaxation is the cause, and configuration mixing is a further correction?

**A:** They cannot be separated so cleanly. Take the He$^+$ orbitals $1s,2s,2p$ as a common set, and mix two configurations in the final state:

$$F_1|1s2p\rangle+F_2|2s2p\rangle=|s'2p\rangle,\qquad s'=F_1\,1s+F_2\,2s .$$

This follows because the two-electron function is linear in its $s$ orbital. With $2p$ held fixed, one may call the same function a mixture of two configurations or one configuration with a relaxed orbital.

**Q:** And the ground state?

**A:** In the same three-orbital space, the general $^1S$ function is

$$\Psi_g=\sum_{ij}C_{ij}s_i(1)s_j(2)+\frac{g}{\sqrt3}\sum_{k=x,y,z}p_k(1)p_k(2),$$

with $s_1=1s$, $s_2=2s$ and $C$ symmetric. The normalized $1s2s$ configuration has coefficient $\sqrt2\,C_{12}$. Define $d_i=\langle s_i|z|2p_z\rangle$. Apply $z_1$ to the part $s'(1)p_z(2)$ of the final state: the $ss$ terms vanish, since $\langle s_j|p_z\rangle=0$, and the $pp$ terms leave $k=z$, giving $(g/\sqrt3)\sum_iF_id_i$. Apply $z_2$ to the same part: the $ss$ terms give $\sum_{ij}C_{ij}F_id_j$, and the $pp$ terms vanish. The exchanged part doubles the result, and $2/\sqrt2=\sqrt2$. Hence

$$A=\sqrt2\left[\sum_{ij}C_{ij}F_id_j+\frac{g}{\sqrt3}\sum_iF_id_i\right].$$

**Q:** The coefficients must come from a Hamiltonian. How are its elements found?

**A:** Expand the repulsion in Legendre polynomials of $x=\cos\gamma$, where $\gamma$ is the angle between the electron directions, and write

$$R^k(ab;cd)=\int_0^\infty\!\!\int_0^\infty P_aP_b(r_1)\frac{r_<^k}{r_>^{k+1}}P_cP_d(r_2)\,dr_1dr_2,$$

where $P=r$ times the radial function. The angular factors follow from three averages over directions.

- The normalized $pp$ singlet has angular factor $\sqrt3\,x$ relative to $ss$. Its coupling to $ss$ averages $\sqrt3\,x\,P_k(x)$, which is nonzero for $k=1$ alone and gives $\sqrt3/3=1/\sqrt3$.
- Within $pp$, one averages $3x^2P_k$. Since $3x^2=1+2P_2$ and the average of $P_2^2$ is $1/5$, the repulsion is $R^0+\tfrac25R^2$.
- For $sp$, the direct term has $k=0$. The exchange term averages $3n_{1z}n_{2z}\,(\mathbf n_1\cdot\mathbf n_2)$, where $\mathbf n_1,\mathbf n_2$ are the unit direction vectors. This equals $3\cdot\tfrac13\cdot\tfrac13=\tfrac13$.

Let $\varepsilon_1,\varepsilon_2$ be the He$^+$ energies for $n=1,2$; $2s$ and $2p$ are degenerate. In the order $1s^2,1s2s,2s^2,2p^2$ the $^1S$ elements are

$$\begin{aligned}
H_{11}&=2\varepsilon_1+R^0(11;11), & H_{12}&=\sqrt2R^0(11;12),\\
H_{13}&=R^0(12;12), & H_{14}&=R^1(1p;1p)/\sqrt3,\\
H_{22}&=\varepsilon_1+\varepsilon_2+R^0(11;22)+R^0(12;12), & H_{23}&=\sqrt2R^0(12;22),\\
H_{24}&=\sqrt{2/3}\,R^1(1p;2p), & H_{33}&=2\varepsilon_2+R^0(22;22),\\
H_{34}&=R^1(2p;2p)/\sqrt3, & H_{44}&=2\varepsilon_2+R^0(pp;pp)+\tfrac25R^2(pp;pp).
\end{aligned}$$

The factors $\sqrt2$ arise from the two equal terms of the normalized $1s2s$ function. For $^1P$,

$$H^P_{ij}=(\varepsilon_i+\varepsilon_2)\delta_{ij}+R^0(ij;pp)+\tfrac13R^1(ip;pj).$$

The exchange term has a plus sign because the spatial function is symmetric.

**Q:** What do the matrices look like in numbers?

**A:** In eV,

$$H^S=\begin{pmatrix}-74.831&6.877&1.195&1.609\\6.877&-55.412&0.661&-1.716\\1.195&0.661&-19.027&2.762\\1.609&-1.716&2.762&-15.413\end{pmatrix},$$

$$H^P=\begin{pmatrix}-53.886&-0.234\\-0.234&-16.795\end{pmatrix}.$$

The lowest $^1S$ eigenvector has coefficients $0.9520,\,-0.3040,\,-0.01457,\,-0.03264$. The upper $^1P$ eigenvector has $F_1=-0.006295$ and $F_2=0.99998$. The dipole elements are $d_1=0.19710$ and $d_2=-0.79377$ angstrom. Sorted by ground configuration, the amplitude in angstrom is

$$\begin{aligned}
1s^2:&\quad\sqrt2(0.9520)F_1d_1=-0.00167,\\
1s2s:&\quad(-0.3040)(F_1d_2+F_2d_1)=-0.06144,\\
2s^2:&\quad\sqrt2(-0.01457)F_2d_2=+0.01636,\\
2p^2:&\quad\sqrt{2/3}\,(-0.03264)(F_1d_1+F_2d_2)=+0.02119.
\end{aligned}$$

The sum is $A=-0.0256$ angstrom. Its overall sign depends on the chosen phases of the states; the relative signs of the four parts do matter.

**Q:** Could this be a slip in the angular algebra?

**A:** A test avoids that algebra: it diagonalizes He$^+$ in a Gaussian basis and builds the full two-electron matrix from Cartesian integrals over the five lowest orbitals. It gives $|A|=0.02556$ angstrom, in agreement with the value above.

**Q:** How much is due to relaxation alone?

**A:** That needs a definition. Let the ground state be a closed shell $\phi^2$, with $\phi=\cos\theta\,1s+\sin\theta\,2s$. In the order $1s^2,1s2s,2s^2$ its coefficients are $\cos^2\theta,\ \sqrt2\sin\theta\cos\theta,\ \sin^2\theta$. Minimizing the energy gives $\phi=0.9810\,1s-0.1939\,2s$. Then

$$\langle\phi|s'\rangle=0.9810F_1-0.1939F_2=-0.2001,$$

$$\langle\phi|z|2p\rangle=0.9810d_1-0.1939d_2=0.3473\ \text{angstrom},$$

and the amplitude is $\sqrt2(-0.2001)(0.3473)=-0.0983$ angstrom. This is 3.8 times the full small-CI amplitude.

**Q:** So correlation cancels most of the relaxation amplitude? The closed shell must be a poor ground state.

**A:** Its energy is $-76.835$ eV, against $-77.101$ eV for the CI: a difference of just $0.27$ eV. The amplitude is far more sensitive, and the configurations show where. The closed shell has $1s2s$ and $2s^2$ coefficients

$$\sqrt2(0.9810)(-0.1939)=-0.269,\qquad(-0.1939)^2=+0.0376.$$

The CI has $-0.304$ and $-0.0146$. A closed shell forces the $2s^2$ coefficient to be positive; correlation makes it negative here. With the final state taken as pure $2s2p$, the $2s^2$ part is $\sqrt2$ times this coefficient times $d_2$, so it moves from $-0.042$ to $+0.016$ angstrom. The $2p^2$ configuration, absent from the closed shell, adds $+0.021$ angstrom. Those two changes account for the cancellation; the change in $1s2s$ is smaller and acts the other way.

**Q:** Then I can at least say that relaxation contributes $-0.098$ and correlation $+0.073$ angstrom.

**A:** You can, for that chosen reference, the closed shell of lowest energy, and for this three-orbital space. The numbers do not carry over: in the larger $s,p$ basis described below, with its closed-channel final state, the lowest closed shell gives $-0.044$ angstrom against $-0.019$ for the correlated ground state, a ratio of 2.4 rather than 3.8. Rotating the $s$ orbitals does not alter this split, because the same $\phi$ is found in any orthonormal set that spans the same space. What does change is the list of parts by configuration. Choose the orthonormal $s$ orbitals differently:

$$t=F_2\,1s-F_1\,2s,\qquad s'=F_1\,1s+F_2\,2s.$$

The final state is now the one configuration $s'2p$. The parts from $t^2$, $ts'$, $s'^2$ and $2p^2$ are $0$, $-0.06005$, $+0.01330$ and $+0.02119$ angstrom. The leading ground configuration contributes nothing, since $\langle t|s'\rangle=0$, yet the sum is again $-0.0256$ angstrom.

This is general within a fixed orbital space. A rotation $U$ of the $s$ orbitals changes $C\to UCU^T$, $F\to UF$ and $d\to Ud$. Because $U^TU=1$, both $F^TCd$ and $F^Td$ are unchanged. A test recomputes the integrals and the CI in the rotated set and finds the same energy and amplitude. The total belongs to the two states. Its division among configurations depends on the orbitals, and its division into relaxation and correlation depends on the chosen reference.

**Q:** Is there a description-independent reason why it is nonzero?

**A:** Multiply the electron repulsion by $\lambda$. At $\lambda=0$, the eigenstates are He$^+$ configurations in one orthonormal set, and your rule applies. For small $\lambda$, state $n$ acquires configuration $m$ with coefficient $\lambda V_{mn}/(E_n-E_m)$. With $\Delta=\varepsilon_2-\varepsilon_1=40.817$ eV, and the off-diagonal elements above as $V$,

$$\left.\frac{dA}{d\lambda}\right|_0=\sqrt2\,d_1\frac{H^P_{12}}{\Delta}-d_1\frac{H_{12}}{\Delta}-\sqrt2\,d_2\frac{H_{13}}{2\Delta}-\sqrt{\frac23}\,d_2\frac{H_{14}}{2\Delta}.$$

The first term comes from $1s2p$ in the final state; the others come from $1s2s$, $2s^2$ and $2p^2$ in the ground state. Numerically,

$$-0.00159-0.03321+0.01643+0.01278=-0.0056\ \text{angstrom}.$$

Finite differences of CI amplitudes give the same slope. The electron repulsion is therefore what makes the amplitude nonzero in this model.

**Q:** But the full result is more than four times the first-order one. Is the expansion useless at $\lambda=1$?

**A:** That does not follow from the first order alone. The series converges at $\lambda=1$: its partial sum through fourth order is $-0.0254$ angstrom. In this small CI the first-order term is a poor estimate of the size, because large terms cancel. So strong a cancellation belongs to the three-orbital space; in a larger $s,p,d$ basis with the He$^+$ $1s$ orbital removed from the final state, the slope is about $-0.017$ angstrom against a full value of $-0.021$. The main change is in $1s2s$. First order divides its coupling of $6.877$ eV by $40.8$ eV and gives a coefficient $-0.168$. The repulsion also shifts the diagonal energies, leaving a gap of $74.831-55.412=19.419$ eV. A two-configuration estimate then has

$$\tan2\alpha=\frac{2(6.877)}{19.419},\qquad-\sin\alpha=-0.303,$$

close to the CI coefficient $-0.304$. First order gives too small a coefficient mainly because it neglects these diagonal shifts, which cut the gap by about half.

**Q:** Does the effect disappear for a highly charged two-electron ion?

**A:** Relative to an ordinary transition, it does at leading order. With hydrogenic orbitals, orbital energies scale as $Z^2$, repulsion integrals as $Z$, and dipole elements as $1/Z$. The mixing coefficients therefore scale as $1/Z$, and $A$ as $1/Z^2$. An ordinary one-orbital amplitude scales as $1/Z$, so the ratio falls as $1/Z$. The limit can be approached slowly: in the small CI, $|A|Z^2$ falls from $0.102$ angstrom at $Z=2$ to $0.028$ at $Z=16$, toward $0.022$. This is a nonrelativistic statement, so it cannot be continued to charges where relativity matters.

**Q:** What oscillator strength does the helium amplitude imply?

**A:** The small-CI energy difference is

$$\Delta E=-16.793-(-77.101)=60.31\ \text{eV},$$

or $205.6$ angstrom in wavelength. For $S\to P$ the three Cartesian components contribute equally, so the usual factor $\tfrac23$ times three equal squares gives $f=2\Delta E\,A^2$ in atomic units. Thus

$$f=2\left(\frac{60.31}{27.211}\right)\left(\frac{0.02557}{0.52918}\right)^2=0.010.$$

The same CI gives an amplitude of $0.501$ angstrom for $1s^2\to1s2p$, about twenty times larger.

**Q:** Is that second number a fair comparison?

**A:** Only as a comparison inside the model. The small CI puts $1s2p$ at $-53.89$ eV, above the He$^+$ threshold at $-54.42$ eV, so it does not even bind this state. Its $2p$ orbital is that of charge 2, whereas a distant outer electron sees a charge near 1. The model's $f=1.53$ for that line should not be used for real helium.

**Q:** Then why trust the forbidden amplitude?

**A:** Its precise size should not be trusted either. A useful diagnostic is the velocity form. From $[z,-\tfrac12\partial_z^2]=\partial_z$, exact eigenstates satisfy

$$\langle g|\partial_{z_1}+\partial_{z_2}|f\rangle=(E_f-E_g)\langle g|D|f\rangle.$$

In a truncated CI this identity can fail, because $D$ takes the functions out of the chosen space. Dividing the derivative element by $\Delta E$ gives $-0.0417$ angstrom, 63% larger in magnitude than the length value. Agreement would not prove accuracy, but a disagreement this large shows that the small CI cannot give a precise value.

**Q:** Might a larger basis bring the amplitude back to zero?

**A:** A larger CI with 12 radial functions for each of $s$ and $p$ addresses that. Since $2s2p$ lies above the He$^+$ threshold, a large basis would mix it with approximations to the $1s$ continuum. The He$^+$ $1s$ orbital is therefore removed from the final state, leaving a bound closed-channel state. The ground state keeps all its $s$ and $p$ configurations.

The result is $|A|=0.0186$ angstrom; going from 10 to 12 functions changes it by about 0.1%. The matching small-CI quantity, with a pure $2s2p$ final state, is $0.0224$ angstrom. With $s$ and $p$ orbitals only, the larger calculation gives a transition energy of $60.9$ eV and $f=0.0055$, about 0.7 times the value $0.008$ that the matching small-CI amplitude gives. The amplitude survives the enlargement, though its size changes. The final state has 81% weight on the hydrogenic $2s2p$ configuration, so the label describes its largest component, not the whole state.

**Q:** Is $0.0055$ then the strength of the observed line?

**A:** No. This level omits $d$ and higher orbitals, and convergence in the number of radial functions says nothing about those omissions. Adding $d$ orbitals moves $|A|$ from $0.0186$ to $0.0211$ angstrom, the transition energy from $60.9$ to $60.2$ eV, the oscillator strength from $0.0055$ to $0.0070$, and the $2s2p$ weight from 81% to about 80%; $f$ orbitals then change $|A|$ by less than 0.5%. Each of these levels also omits the open channel. The real $2s2p$ level can decay by ejecting an electron, and photoabsorption can reach the same continuum directly from $1s^2$. The two routes interfere, so a line profile needs the continuum amplitude and the coupling as well. The discrete $f$ measures the bound part alone.

**Q:** So I should restate my rule: a one-body operator gives zero between determinants that differ in two spin orbitals of one common orthonormal set. The labels $1s^2$ and $2s2p$ do not turn the helium states into such determinants.

**A:** Yes. When you see a two-orbital change in a spectrum, check the symmetry first, and then calculate the amplitude between the correlated states. The numerical output gives the coefficients and both decompositions for this case.

## Table of computed values

```
Nuclear charge: 2
He+ orbital energies 1s, 2s=2p: -54.4228, -13.6057 eV
<1s|z|2p>, <2s|z|2p>: 0.19710, -0.79377 angstrom
1S matrix in eV, order 1s^2, 1s2s, 2s^2, 2p^2:
    -74.8313      6.8772      1.1945      1.6091
      6.8772    -55.4119      0.6605     -1.7160
      1.1945      0.6605    -19.0267      2.7616
      1.6091     -1.7160      2.7616    -15.4127
1P matrix in eV, order 1s2p, 2s2p:
    -53.8857     -0.2335
     -0.2335    -16.7945
Small-CI ground energy: -77.1009 eV
Small-CI 1s2p, 2s2p energies: -53.8871, -16.7931 eV
He+ 1s threshold: -54.4228 eV
Ground coefficient 1s^2: 0.952000
Ground coefficient 1s2s: -0.304004
Ground coefficient 2s^2: -0.014571
Ground coefficient 2p^2: -0.032637
Final coefficients 1s2p, 2s2p: -0.006295, 0.999980
Common-orbital amplitude: 0.000000 angstrom
Relaxed phi coefficients 1s, 2s: 0.981015, -0.193931
Relaxed closed-shell energy: -76.8350 eV
Overlap <phi|s'>: -0.200103
<phi|z|2p>: 0.347295 angstrom
Relaxation-only amplitude: -0.098280 angstrom
CI ground to pure 2s2p amplitude: -0.022410 angstrom
Full small-CI amplitude: -0.025567 angstrom
Gaussian-road amplitude, magnitude: 0.025564 angstrom
Gaussian-road relaxed, magnitude: 0.098283 angstrom
Velocity-form small-CI amplitude: -0.041707 angstrom
Amplitude parts in angstrom by ground configuration:
  He+ orbitals:      -0.001671  -0.061438  0.016357  0.021185
  adapted orbitals:  0.000000  -0.060048  0.013296  0.021185
First-order parts in angstrom (final 1s2p; ground 1s2s, 2s^2, 2p^2):
  -0.001595  -0.033210  0.016425  0.012775
First-order sum: -0.005604 angstrom
Finite-difference slope: -0.005604 angstrom
1s^2 to 2s2p energy: 60.3078 eV
1s^2 to 2s2p wavelength: 205.586 angstrom
1s^2 to 2s2p oscillator strength: 0.010347
1s^2 to 1s2p energy: 23.2137 eV
1s^2 to 1s2p amplitude: 0.501268 angstrom
1s^2 to 1s2p oscillator strength: 1.530956
Larger s,p CI with closed-channel final state:
  8 radial functions per l: ground -78.9210 eV, final -17.9932 eV, |A| 0.018767 angstrom
  10 radial functions per l: ground -78.9239 eV, final -18.0047 eV, |A| 0.018607 angstrom
  12 radial functions per l: ground -78.9252 eV, final -18.0058 eV, |A| 0.018584 angstrom
Largest-CI 2s2p weight: 0.8090
Largest-CI transition energy: 60.9194 eV
Largest-CI oscillator strength: 0.005522
```
